# Adding Molecular Transmission Probabilities: Oatley's Rule and Randomising Chambers: a numerical check

```python
"""
Result under test: for elements of equal open area in free molecular flow,
each entered with a uniform cosine-distributed flux,
    1/W - 1 = sum_i (1/W_i - 1).
W   : overall transmission probability;  W_i : that of element i.
An ideal junction redraws position and direction but keeps the side of travel;
it adds nothing.  A fully randomising chamber is an element with W_i = 1/2, so
tubes joined through such chambers obey 1/W = sum_i 1/W_i instead.
A diffuse sphere with two opposite openings, each cutting off a fraction s of
its surface, has transmission 1/(2(1-s)).
Lengths in the transport part are in units of the tube radius.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20240611)


# ---------- transmission of one tube from its integral equation ----------
def wall_to_end(d):
    return (d**2 + 2) / (2 * np.sqrt(d**2 + 4)) - d / 2


def wall_to_wall(d):
    return 0.5 - d * (d**2 + 6) / (2 * (d**2 + 4)**1.5)


def tube_transmission(length, n=100):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    x = 0.5 * length * (nodes + 1)
    q = 0.5 * length * weights
    kernel = wall_to_wall(np.abs(x[:, None] - x[None, :])) * q[None, :]
    # subtracting w(x) inside the integral weakens the effect of the kernel cusp
    diagonal = wall_to_end(x) + wall_to_end(length - x) + kernel.sum(axis=1)
    w = np.linalg.solve(np.diag(diagonal) - kernel, wall_to_end(length - x))
    direct = (length**2 + 2 - length * np.sqrt(length**2 + 4)) / 2
    return direct + np.sum(q * 2 * wall_to_end(x) * w)


# ---------- ray tracing through tubes and spherical chambers ----------
def tube(length):
    return (0.0, 1.0, length)


def sphere(radius):
    return (1.0, radius, 2 * np.sqrt(radius**2 - 1))


def cosine_direction(normal):
    """Cosine law about unit normals: normal plus random unit vector."""
    n = len(normal)
    z = rng.uniform(-1, 1, n)
    phi = rng.uniform(0, 2 * np.pi, n)
    rho = np.sqrt(1 - z**2)
    v = normal + np.column_stack((rho * np.cos(phi), rho * np.sin(phi), z))
    return v / np.sqrt((v**2).sum(axis=1))[:, None]


def disc_start(side, z):
    """Uniform points on the unit disc, cosine directions towards side."""
    n = len(side)
    r = np.sqrt(rng.random(n))
    phi = rng.uniform(0, 2 * np.pi, n)
    pos = np.column_stack((r * np.cos(phi), r * np.sin(phi), z))
    normal = np.zeros((n, 3))
    normal[:, 2] = side
    return pos, cosine_direction(normal)


def trace(segments, n, redraw=False):
    """Transmitted fraction and its standard error.
    redraw=True makes every plane between segments an ideal junction."""
    is_sphere, radius, length = np.array(segments).T
    count = len(segments)
    pos, direc = disc_start(np.ones(n), np.zeros(n))
    seg = np.zeros(n, dtype=int)
    through = 0
    while seg.size:
        sg, rad, ln = is_sphere[seg], radius[seg], length[seg]
        off = pos.copy()
        off[:, 2] = sg * (pos[:, 2] - ln / 2)
        a = direc[:, 0]**2 + direc[:, 1]**2 + sg * direc[:, 2]**2
        b = (off * direc).sum(axis=1)
        c = (off**2).sum(axis=1) - rad**2
        t = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
        z_hit = pos[:, 2] + t * direc[:, 2]
        step = (z_hit > ln).astype(int) - (z_hit < 0).astype(int)
        out = step != 0
        plane = np.where(step > 0, ln, 0.0)
        t[out] = (plane[out] - pos[out, 2]) / direc[out, 2]
        pos = pos + t[:, None] * direc
        wall = ~out
        normal = -pos[wall] / rad[wall][:, None]
        normal[:, 2] = -(sg * (pos[:, 2] - ln / 2) / rad)[wall]
        direc[wall] = cosine_direction(normal)
        seg = seg + step
        through += np.count_nonzero(seg == count)
        keep = (seg >= 0) & (seg < count)
        pos, direc, seg, step = pos[keep], direc[keep], seg[keep], step[keep]
        crossed = step != 0
        new_z = np.where(step > 0, 0.0, length[seg])
        pos[crossed, 2] = new_z[crossed]
        if redraw and crossed.any():
            pos[crossed], direc[crossed] = disc_start(
                step[crossed], new_z[crossed])
    p = through / n
    return p, np.sqrt(p * (1 - p) / n)


def agrees(result, expected):
    return abs(result[0] - expected) < 4 * result[1]


# ---------- addition laws against linear flux balances ----------
def junction_chain(ws):
    """Solve forward and backward fluxes at all planes; return output flux."""
    n = len(ws)
    m = np.zeros((2 * n + 2, 2 * n + 2))
    rhs = np.zeros(2 * n + 2)
    m[0, 0] = 1
    rhs[0] = 1
    m[1, 2 * n + 1] = 1
    for i, w in enumerate(ws):
        fwd_in, fwd_out = i, i + 1
        back_out, back_in = n + 1 + i, n + 2 + i
        row = 2 + 2 * i
        m[row, fwd_out] = 1
        m[row, fwd_in] = -w
        m[row, back_in] = -(1 - w)
        m[row + 1, back_out] = 1
        m[row + 1, back_in] = -w
        m[row + 1, fwd_in] = -(1 - w)
    return np.linalg.solve(m, rhs)[n]


def chamber_chain(ws):
    """Each chamber sends equal flux into both its openings; steady balance."""
    n = len(ws)
    m = np.zeros((n - 1, n - 1))
    rhs = np.zeros(n - 1)
    for k in range(n - 1):
        m[k, k] = ws[k] + ws[k + 1]
        if k > 0:
            m[k, k - 1] = -ws[k]
        else:
            rhs[k] = ws[0]
        if k < n - 2:
            m[k, k + 1] = -ws[k + 1]
    return ws[-1] * np.linalg.solve(m, rhs)[-1]


five = np.array([0.83, 0.21, 0.55, 0.37, 0.94])
five_junction = junction_chain(five)
five_chamber = chamber_chain(five)
assert abs(1 / five_junction - 1 - np.sum(1 / five - 1)) < 1e-10
assert abs(1 / five_chamber - np.sum(1 / five)) < 1e-10
with_halves = np.insert(five, [1, 2, 3, 4], 0.5)
assert abs(junction_chain(with_halves) - five_chamber) < 1e-12

# ---------- the two tubes of the example ----------
radius_cm, length1_cm, length2_cm = 2.0, 4.0, 8.0
l1, l2 = length1_cm / radius_cm, length2_cm / radius_cm
w1, w2, w_butt = (tube_transmission(x) for x in (l1, l2, l1 + l2))
for x, w in ((l1, w1), (l2, w2), (l1 + l2, w_butt)):
    assert abs(tube_transmission(x, 200) - w) < 1e-6
w_oatley = 1 / (1 / w1 + 1 / w2 - 1)
w_chamber = 1 / (1 / w1 + 1 / w2)
return_factor = (1 - w1) * (1 - w2)
partial = np.cumsum(w1 * w2 * return_factor**np.arange(60))
assert abs(partial[-1] - w_oatley) < 1e-12

N = 120000
mc1 = trace([tube(l1)], N)
mc2 = trace([tube(l2)], N)
assert agrees(mc1, w1) and agrees(mc2, w2)
mc_ideal = trace([tube(l1), tube(l2)], N, redraw=True)
mc_butt = trace([tube(l1), tube(l2)], N)
assert agrees(mc_ideal, w_oatley)
assert agrees(mc_butt, w_butt)
assert w_butt > w_oatley

# ---------- reciprocity of an asymmetric element ----------
forward = trace([tube(0.5), sphere(1.5)], N)
backward = trace([sphere(1.5), tube(0.5)], N)
assert abs(forward[0] - backward[0]) < 4 * np.hypot(forward[1], backward[1])


# ---------- spherical chambers ----------
def cap_fraction(radius):
    return (radius - np.sqrt(radius**2 - 1)) / (2 * radius)


s_test = cap_fraction(1.2)
tau_test = 1 / (2 * (1 - s_test))
mc_sphere = trace([sphere(1.2)], N)
assert agrees(mc_sphere, tau_test)

small, large = 2.0, 6.0
s_small, s_large = cap_fraction(small), cap_fraction(large)
w_small_rule = 1 / (1 / w1 + 1 / w2 - 2 * s_small)
mc_small_redrawn = trace([tube(l1), sphere(small), tube(l2)], N, redraw=True)
mc_small = trace([tube(l1), sphere(small), tube(l2)], N)
mc_large = trace([tube(l1), sphere(large), tube(l2)], N // 2)
assert agrees(mc_small_redrawn, w_small_rule)
# finite chamber and sampling error allow a few per cent; Oatley is far outside
assert abs(mc_large[0] / w_chamber - 1) < 0.05
assert abs(mc_large[0] - w_oatley) > 10 * mc_large[1]
assert abs(mc_large[0] - w_chamber) < abs(mc_small[0] - w_chamber)

# ---------- conductances for argon ----------
temperature, mass_u = 300.0, 39.95
mass = mass_u * const.atomic_mass
mean_speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
sigma_v = np.sqrt(const.k * temperature / mass)
flux_per_density = sigma_v * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(flux_per_density / (mean_speed / 4) - 1) < 1e-8
area_cm2 = np.pi * radius_cm**2
c_open = area_cm2 * 1e-4 * mean_speed / 4 * 1000


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_mc(label, result):
    print(f"{label}: {result[0]:.4f} +/- {result[1]:.4f} (std. error)")


print("Five test elements W_i:", ", ".join(f"{w:.2f}" for w in five))
show("  flux balance, ideal junctions, W", five_junction, digits=5)
show("  flux balance, randomising chambers, W", five_chamber, digits=5)
show("Tube radius", radius_cm, "cm", 1)
show("Tube 1 length", length1_cm, "cm", 1)
show("Tube 2 length", length2_cm, "cm", 1)
show("W1, integral equation", w1)
show("W2, integral equation", w2)
show_mc("W1, ray tracing", mc1)
show_mc("W2, ray tracing", mc2)
show("1/W1 - 1", 1 / w1 - 1)
show("1/W2 - 1", 1 / w2 - 1)
show("First-pass term W1*W2", w1 * w2)
show("Return factor (1-W1)(1-W2)", return_factor)
show("Sum of first three passes", partial[2])
show("W, ideal junction (Oatley)", w_oatley)
show_mc("W, ideal junction, ray tracing", mc_ideal)
show("W, butt joint, integral equation", w_butt)
show_mc("W, butt joint, ray tracing", mc_butt)
show("Oatley error for butt joint", 100 * (w_oatley / w_butt - 1), "%", 2)
show("W, large randomising chamber", w_chamber)
show("Oatley error for large chamber", 100 * (w_oatley / w_chamber - 1), "%", 1)
show_mc("Asymmetric element, forward W", forward)
show_mc("Asymmetric element, backward W", backward)
show("Sphere of 1.2 tube radii: s", s_test)
show("  formula transmission", tau_test)
show_mc("  ray-traced transmission", mc_sphere)
show("Small chamber radius", small * radius_cm, "cm", 1)
show("  s", s_small)
show("  W by rule with chamber term 1-2s", w_small_rule)
show_mc("  W, ray tracing, flux redrawn at planes", mc_small_redrawn)
show_mc("  W, ray tracing, true directions kept", mc_small)
show("Large chamber radius", large * radius_cm, "cm", 1)
show("  s", s_large)
show_mc("  W, ray tracing, true directions kept", mc_large)
show("Temperature", temperature, "K", 1)
show("Argon atomic mass", mass_u, "u", 2)
show("Mean speed", mean_speed, "m/s", 1)
show("Open area", area_cm2, "cm^2", 3)
show("Conductance of bare opening", c_open, "L/s", 1)
show("Conductance of tube 1", c_open * w1, "L/s", 2)
show("Conductance of tube 2", c_open * w2, "L/s", 2)
show("Conductance, ideal junction", c_open * w_oatley, "L/s", 2)
show("Conductance, butt joint", c_open * w_butt, "L/s", 2)
show("Conductance, large chamber", c_open * w_chamber, "L/s", 2)
print("ALL CHECKS PASSED")
```

Running it gives:

```
Five test elements W_i: 0.83, 0.21, 0.55, 0.37, 0.94
  flux balance, ideal junctions, W: 0.13243
  flux balance, randomising chambers, W: 0.08657
Tube radius: 2.0 cm
Tube 1 length: 4.0 cm
Tube 2 length: 8.0 cm
W1, integral equation: 0.5142
W2, integral equation: 0.3566
W1, ray tracing: 0.5147 +/- 0.0014 (std. error)
W2, ray tracing: 0.3563 +/- 0.0014 (std. error)
1/W1 - 1: 0.9447
1/W2 - 1: 1.8045
First-pass term W1*W2: 0.1834
Return factor (1-W1)(1-W2): 0.3126
Sum of first three passes: 0.2586
W, ideal junction (Oatley): 0.2667
W, ideal junction, ray tracing: 0.2671 +/- 0.0013 (std. error)
W, butt joint, integral equation: 0.2754
W, butt joint, ray tracing: 0.2748 +/- 0.0013 (std. error)
Oatley error for butt joint: -3.16 %
W, large randomising chamber: 0.2106
Oatley error for large chamber: 26.7 %
Asymmetric element, forward W: 0.5069 +/- 0.0014 (std. error)
Asymmetric element, backward W: 0.5105 +/- 0.0014 (std. error)
Sphere of 1.2 tube radii: s: 0.2236
  formula transmission: 0.6440
  ray-traced transmission: 0.6434 +/- 0.0014 (std. error)
Small chamber radius: 4.0 cm
  s: 0.0670
  W by rule with chamber term 1-2s: 0.2167
  W, ray tracing, flux redrawn at planes: 0.2166 +/- 0.0012 (std. error)
  W, ray tracing, true directions kept: 0.2228 +/- 0.0012 (std. error)
Large chamber radius: 12.0 cm
  s: 0.0070
  W, ray tracing, true directions kept: 0.2135 +/- 0.0017 (std. error)
Temperature: 300.0 K
Argon atomic mass: 39.95 u
Mean speed: 398.7 m/s
Open area: 12.566 cm^2
Conductance of bare opening: 125.3 L/s
Conductance of tube 1: 64.42 L/s
Conductance of tube 2: 44.67 L/s
Conductance, ideal junction: 33.41 L/s
Conductance, butt joint: 34.50 L/s
Conductance, large chamber: 26.38 L/s
ALL CHECKS PASSED
```
